# Koopmans and restricted open-shell delta-SCF ionization energies of stannane: verification in Python

```python
"""
Result under test: for SnH4 at fixed nuclei, in one basis,
    I_DeltaSCF = E_ROHF(ion) - E_RHF(neutral) <= I_Koopmans = -eps_HOMO.
The frozen ion uses the neutral orbitals with one beta electron removed from
the hole orbital h. It is a trial determinant for ROHF, so relaxation cannot
raise its energy. J_h and K_h are the Coulomb and exchange matrices of h.
Energies are in hartree internally; ionization energies are printed in eV.
"""
import numpy as np
from scipy.linalg import expm, null_space
from scipy import constants as const
from pyscf import gto, scf, cc, lib
from pyscf.cc import eom_rccsd

lib.num_threads(1)
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOND = 1.71                      # angstrom, rough typical Sn-H length
TETRA = np.arccos(1 / np.sqrt(3))  # angle of each bond from the z axis
FLAT_DEGREES = 66                # flattened geometry, angle from the z axis
N_PAIR = 13                      # occupied orbitals outside the tin core
HOLE = N_PAIR - 1                # column that holds the hole orbital
N_SEMICORE = 9                   # tin 4s, 4p and 4d orbitals


def molecule(bond, angle, basis, charge=0):
    s, c = bond * np.sin(angle) / np.sqrt(2), bond * np.cos(angle)
    atoms = [("Sn", (0, 0, 0)), ("H", (s, s, c)), ("H", (-s, -s, c)),
             ("H", (s, -s, -c)), ("H", (-s, s, -c))]
    return gto.M(atom=atoms, basis=basis, ecp={"Sn": basis},
                 charge=charge, spin=charge, unit="Angstrom", verbose=0)


def set_core_hamiltonian(mf, core_h):
    """Store the matrix, so that core-potential integrals are done once."""
    mf.get_hcore = lambda *args, **kwargs: core_h
    return mf


def run_neutral(bond, angle, basis):
    mf = scf.RHF(molecule(bond, angle, basis))
    set_core_hamiltonian(mf, mf.get_hcore())
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged and mf.mol.nelectron == 2 * N_PAIR
    return mf


def share_integrals(ion_mf, neutral):
    """The ion has the same nuclei and basis, hence the same integrals."""
    ion_mf._eri = neutral._eri
    return set_core_hamiltonian(ion_mf, neutral.get_hcore())


def orbitals_with_hole(neutral, direction):
    """Rotate the t2 set so that its last member points along direction."""
    c = neutral.mo_coeff.copy()
    t2 = c[:, HOLE - 2:HOLE + 1].copy()
    a1 = c[:, HOLE - 3]
    dip = np.einsum("p,xpq,qk->xk", a1, neutral.mol.intor("int1e_r"), t2)
    gram = dip @ dip.T
    # The three orbitals must transform as the components of a vector.
    assert np.allclose(gram / gram[0, 0], np.eye(3), atol=1e-4)
    v = np.array(direction, float) @ dip
    v /= np.linalg.norm(v)
    c[:, HOLE - 2:HOLE + 1] = t2 @ np.column_stack([null_space(v[None, :]), v])
    return c


def determinant_energy(neutral, c_alpha, c_beta):
    """Expectation value of the Hamiltonian from the two spin densities."""
    d = np.array([c_alpha @ c_alpha.T, c_beta @ c_beta.T])
    vj, vk = neutral.get_jk(neutral.mol, d)
    total = d.sum(axis=0)
    return (neutral.mol.energy_nuc() + np.sum(neutral.get_hcore() * total)
            + 0.5 * np.sum(vj.sum(axis=0) * total) - 0.5 * np.sum(vk * d))


def ion_energy(neutral, c):
    return determinant_energy(neutral, c[:, :N_PAIR], c[:, :HOLE])


def relax_ion(neutral, c, bond, angle, basis):
    ion = scf.ROHF(molecule(bond, angle, basis, charge=1))
    ion = share_integrals(ion, neutral).newton()
    ion.conv_tol = 1e-10
    occ = np.zeros(c.shape[1])
    occ[:HOLE], occ[HOLE] = 2, 1
    ion.kernel(c, occ)
    assert ion.converged
    return ion


# Neutral molecule and Koopmans energies
basis = "def2-tzvp"
neutral = run_neutral(BOND, TETRA, basis)
eps = neutral.mo_energy
koopmans = -eps[HOLE]
assert np.ptp(eps[HOLE - 2:HOLE + 1]) < 1e-5
assert eps[HOLE - 3] < eps[HOLE] - 0.01

# Frozen a1 hole: the Koopmans identity for a different orbital
beta_without_a1 = np.delete(neutral.mo_coeff[:, :N_PAIR], HOLE - 3, axis=1)
a1_frozen = determinant_energy(neutral, neutral.mo_coeff[:, :N_PAIR],
                               beta_without_a1) - neutral.e_tot
assert abs(a1_frozen + eps[HOLE - 3]) < 1e-6

# Frozen and relaxed ions for two hole directions
directions = {"100": (0, 0, 1), "111": (1, 1, 1)}
frozen, relaxed = {}, {}
for name, vector in directions.items():
    c = orbitals_with_hole(neutral, vector)
    frozen[name] = ion_energy(neutral, c)
    assert abs(frozen[name] - neutral.e_tot - koopmans) < 1e-5
    relaxed[name] = relax_ion(neutral, c, BOND, TETRA, basis)
    occ, orb = relaxed[name].mo_occ, relaxed[name].mo_coeff
    check = determinant_energy(neutral, orb[:, occ > 0], orb[:, occ == 2])
    assert abs(check - relaxed[name].e_tot) < 1e-7
    assert check < frozen[name] - 1e-5
best = min(relaxed, key=lambda k: relaxed[k].e_tot)
delta_scf = relaxed[best].e_tot - neutral.e_tot
relaxation = koopmans - delta_scf
assert relaxation > 0

# Orbital gradient of the frozen ion against finite differences
c = orbitals_with_hole(neutral, directions["111"])
h = c[:, HOLE]
vj, vk = neutral.get_jk(neutral.mol, np.outer(h, h))
j_h, k_h = c.T @ vj @ c, c.T @ vk @ c
gradient = np.zeros_like(j_h)
gradient[N_PAIR:, :HOLE] = (-4 * j_h + 2 * k_h)[N_PAIR:, :HOLE]
gradient[N_PAIR:, HOLE] = -2 * j_h[N_PAIR:, HOLE]
g_norm = np.linalg.norm(gradient)
descent = -gradient / g_norm


def rotated_energy(generator, step):
    return ion_energy(neutral, c @ expm(step * (generator - generator.T)))


step = 3e-4
energy_forward = rotated_energy(descent, step)
slope = (energy_forward - rotated_energy(descent, -step)) / (2 * step)
assert g_norm > 1e-3
assert abs(slope + g_norm) < 1e-4 * g_norm + 1e-6
assert energy_forward < frozen["111"]
mix = np.zeros_like(j_h)
mix[HOLE, HOLE - 3] = 1.0        # a1 orbital rotated into the hole orbital
mix_slope = (rotated_energy(mix, step)
             - rotated_energy(mix, -step)) / (2 * step)
assert abs(j_h[HOLE, HOLE - 3]) > 1e-4   # each cancelling term is nonzero
assert abs(mix_slope) < 1e-5

# Smaller basis: basis change, bond length and flattening of the ion.
# The tetrahedral ion used here is a saddle point held by symmetry, so its
# energy above the flattened ion does not measure a Jahn-Teller gain.
small = "def2-svp"
neutral_s = run_neutral(BOND, TETRA, small)
ion_s = relax_ion(neutral_s, orbitals_with_hole(neutral_s, (0, 0, 1)),
                  BOND, TETRA, small)
koop_s = -neutral_s.mo_energy[HOLE]
delta_s = ion_s.e_tot - neutral_s.e_tot
assert delta_s < koop_s
longer = run_neutral(BOND + 0.02, TETRA, small)
bond_shift = -longer.mo_energy[HOLE] - koop_s
angle = np.radians(FLAT_DEGREES)
flat = run_neutral(BOND, angle, small)
flat_ion = relax_ion(flat, flat.mo_coeff, BOND, angle, small)
jahn_teller = ion_s.e_tot - flat_ion.e_tot
assert jahn_teller > 0

# Unrestricted ion
uhf = scf.UHF(molecule(BOND, TETRA, small, charge=1))
uhf = share_integrals(uhf, neutral_s)
uhf.conv_tol = 1e-9
occ, orb = ion_s.mo_occ, ion_s.mo_coeff
ca, cb = orb[:, occ > 0], orb[:, occ == 2]
uhf.kernel(dm0=np.array([ca @ ca.T, cb @ cb.T]))
assert uhf.converged and uhf.e_tot <= ion_s.e_tot + 1e-7
delta_uhf = uhf.e_tot - neutral_s.e_tot

# Correlated ionization from the closed-shell side; 4s, 4p, 4d uncorrelated
ccsd = cc.CCSD(neutral_s, frozen=N_SEMICORE)
ccsd.max_cycle = 100
ccsd.kernel()
assert ccsd.converged, "CCSD of the neutral molecule"
eom = eom_rccsd.EOMIP(ccsd)
eom_roots = np.array(eom.kernel(nroots=3)[0])
assert np.all(eom.converged), "IP-EOM-CCSD roots"
assert np.ptp(eom_roots) < 1e-4  # the three t2 hole states are degenerate
eom_ip = eom_roots.mean()
assert eom_ip > delta_uhf        # correlation raises this ionization energy

# Spin-orbit scale: p-shell model weighted by the hole's tin p population
zeta = 0.3                       # eV, rough tin 5p spin-orbit constant
hole = orbitals_with_hole(neutral, directions[best])[:, HOLE]
p_index = neutral.mol.search_ao_label("Sn.*p")
p_weight = np.sum((hole * (neutral.get_ovlp() @ hole))[p_index])
assert 0 < p_weight < 1
l_plus = np.diag([np.sqrt(2), np.sqrt(2)], 1)
s_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
l_dot_s = (np.kron(np.diag([1, 0, -1]), np.diag([0.5, -0.5]))
           + 0.5 * (np.kron(l_plus, s_plus.T) + np.kron(l_plus.T, s_plus)))
so_levels = np.linalg.eigvalsh(l_dot_s)
so_shift = zeta * p_weight * so_levels[-1]

photon = const.h * const.c / 13.5e-9 / const.e
thermal = const.k * 300 / const.e
ev = HARTREE_EV
print(f"Sn-H bond length (rough input): {BOND:.2f} angstrom")
print(f"Basis functions, def2-TZVP: {neutral.mol.nao}")
print(f"Basis functions, def2-SVP: {neutral_s.mol.nao}")
print(f"Electrons treated explicitly: {neutral.mol.nelectron}")
print(f"Hartree in eV: {ev:.6f} eV")
print("Main results, def2-TZVP:")
print(f"RHF energy of SnH4: {neutral.e_tot:.8f} hartree")
print(f"HOMO energy (t2): {eps[HOLE]:.8f} hartree")
print(f"Frozen-ion energy: {frozen[best]:.8f} hartree")
print(f"Koopmans ionization energy: {koopmans * ev:.4f} eV")
print(f"Koopmans energy of valence a1: {-eps[HOLE - 3] * ev:.3f} eV")
print(f"Frozen-determinant a1 energy: {a1_frozen * ev:.3f} eV")
for name, ion in relaxed.items():
    print(f"ROHF ion energy, {name} hole: {ion.e_tot:.8f} hartree")
    print(f"Delta-SCF, {name} hole: {(ion.e_tot - neutral.e_tot) * ev:.4f} eV")
print(f"Hole direction with lower ROHF energy: {best}")
print(f"Lower ROHF delta-SCF energy: {delta_scf * ev:.4f} eV")
print(f"Orbital relaxation energy: {relaxation * ev:.4f} eV")
print(f"Frozen-ion gradient norm, 111 hole: {g_norm:.6f} hartree/rad")
print(f"Finite-difference descent slope: {slope:.6f} hartree/rad")
print(f"Integral (h a1|hh), magnitude: {abs(j_h[HOLE, HOLE-3]):.6f} hartree")
print(f"Slope for a1-hole mixing, magnitude: {abs(mix_slope):.1e} hartree/rad")
print("Comparison in def2-SVP (delta-SCF with 100 hole, a saddle point):")
print(f"Koopmans energy: {koop_s * ev:.3f} eV")
print(f"ROHF delta-SCF energy: {delta_s * ev:.3f} eV")
print(f"UHF delta-SCF energy: {delta_uhf * ev:.3f} eV")
print(f"IP-EOM-CCSD energy: {eom_ip * ev:.3f} eV")
print(f"IP-EOM-CCSD minus UHF delta-SCF: {(eom_ip - delta_uhf) * ev:.3f} eV")
print(f"Koopmans minus IP-EOM-CCSD: {(koop_s - eom_ip) * ev:.3f} eV")
print(f"ROHF saddle point minus IP-EOM-CCSD: {(delta_s - eom_ip) * ev:.3f} eV")
print(f"Koopmans shift for +0.02 angstrom: {bond_shift * ev:.3f} eV")
print(f"Tetrahedral bond angle from z: {np.degrees(TETRA):.2f} degrees")
print(f"Flattened bond angle from z: {FLAT_DEGREES} degrees")
print(f"Flattened ion below tetrahedral saddle point: {jahn_teller * ev:.3f} eV")
print("Other scales:")
print(f"Koopmans change, SVP to TZVP: {(koopmans - koop_s) * ev:.3f} eV")
print(f"Mulliken tin p population of the hole: {p_weight:.3f}")
print(f"Tin 5p spin-orbit constant (rough input): {zeta:.1f} eV")
print(f"Spin-orbit lowering, rough p-shell estimate: {so_shift:.3f} eV")
print(f"Thermal energy at 300 K: {thermal:.4f} eV")
print(f"Photon energy at 13.5 nm: {photon:.2f} eV")
print(f"Photoelectron energy, delta-SCF: {photon - delta_scf * ev:.2f} eV")
print("finished without a failed check")
```

Output:

```
Sn-H bond length (rough input): 1.71 angstrom
Basis functions, def2-TZVP: 74
Basis functions, def2-SVP: 46
Electrons treated explicitly: 26
Hartree in eV: 27.211386 eV
Main results, def2-TZVP:
RHF energy of SnH4: -215.64358893 hartree
HOMO energy (t2): -0.44701842 hartree
Frozen-ion energy: -215.19657050 hartree
Koopmans ionization energy: 12.1640 eV
Koopmans energy of valence a1: 18.474 eV
Frozen-determinant a1 energy: 18.474 eV
ROHF ion energy, 100 hole: -215.21174187 hartree
Delta-SCF, 100 hole: 11.7512 eV
ROHF ion energy, 111 hole: -215.24002198 hartree
Delta-SCF, 111 hole: 10.9816 eV
Hole direction with lower ROHF energy: 111
Lower ROHF delta-SCF energy: 10.9816 eV
Orbital relaxation energy: 1.1824 eV
Frozen-ion gradient norm, 111 hole: 0.467711 hartree/rad
Finite-difference descent slope: -0.467711 hartree/rad
Integral (h a1|hh), magnitude: 0.080135 hartree
Slope for a1-hole mixing, magnitude: 1.4e-10 hartree/rad
Comparison in def2-SVP (delta-SCF with 100 hole, a saddle point):
Koopmans energy: 12.133 eV
ROHF delta-SCF energy: 11.744 eV
UHF delta-SCF energy: 11.438 eV
IP-EOM-CCSD energy: 11.595 eV
IP-EOM-CCSD minus UHF delta-SCF: 0.157 eV
Koopmans minus IP-EOM-CCSD: 0.538 eV
ROHF saddle point minus IP-EOM-CCSD: 0.149 eV
Koopmans shift for +0.02 angstrom: -0.048 eV
Tetrahedral bond angle from z: 54.74 degrees
Flattened bond angle from z: 66 degrees
Flattened ion below tetrahedral saddle point: 0.719 eV
Other scales:
Koopmans change, SVP to TZVP: 0.031 eV
Mulliken tin p population of the hole: 0.367
Tin 5p spin-orbit constant (rough input): 0.3 eV
Spin-orbit lowering, rough p-shell estimate: 0.055 eV
Thermal energy at 300 K: 0.0259 eV
Photon energy at 13.5 nm: 91.84 eV
Photoelectron energy, delta-SCF: 80.86 eV
finished without a failed check
```
